# Allowed chemical potentials of a multicomponent oxide by vertex enumeration

## One oxide, one cation

Take an oxide DO of a divalent metal D, with formation energy $-3.5$ eV per formula unit. Let $\mu_D$ and $\mu_O$ be the chemical potentials per atom, counted from the pure metal and from half an O$_2$ molecule at 0 K. If DO is in equilibrium with its surroundings, adding one formula unit costs nothing:

$$\mu_D+\mu_O=-3.5\ \text{eV}.$$

Metal must not precipitate, so $\mu_D\le 0$. The conventional oxygen limit is $\mu_O\le 0$. What remains is a line segment. At one end, $\mu_O=0$ and $\mu_D=-3.5$ eV; at the other, $\mu_D=0$ and $\mu_O=-3.5$ eV. Each end is a point where a second phase coexists with DO.

## Two cations by hand

Now add a trivalent metal B and ask where B$_2$DO$_4$ is stable. The energies per formula unit are $-14.6$ eV for B$_2$DO$_4$, $-11.0$ eV for B$_2$O$_3$ and $-3.5$ eV for DO. The conditions, in eV, are

$$2\mu_B+\mu_D+4\mu_O=-14.6,$$
$$2\mu_B+3\mu_O\le-11.0,\qquad \mu_D+\mu_O\le-3.5,\qquad \mu_B,\mu_D,\mu_O\le0.$$

A strict inequality says that the competing phase would cost energy to form from the reservoirs; an equality says that it can coexist with the target. Three unknowns and one equation leave a plane. A corner in this plane needs two inequalities to hold as equalities. Five competitors give ten pairs:

| Pair | $(\mu_B,\mu_D,\mu_O)$ in eV | Verdict |
|---|---|---|
| B, D | $(0,0,-3.65)$ | B$_2$O$_3$ forms |
| B, O$_2$ | $(0,-14.6,0)$ | B$_2$O$_3$ forms |
| D, O$_2$ | $(-7.3,0,0)$ | DO forms |
| B, B$_2$O$_3$ | $(0,0.067,-3.667)$ | D forms |
| B, DO | $(0,0.2,-3.7)$ | D forms |
| D, B$_2$O$_3$ | $(-0.1,0,-3.6)$ | allowed |
| D, DO | $(-0.3,0,-3.5)$ | allowed |
| O$_2$, B$_2$O$_3$ | $(-5.5,-3.6,0)$ | allowed |
| O$_2$, DO | $(-5.55,-3.5,0)$ | allowed |
| B$_2$O$_3$, DO | none | parallel lines |

In the last pair, adding the two equalities gives $2\mu_B+\mu_D+4\mu_O=-14.5$, which contradicts the target equation. The allowed region is a thin quadrilateral. To see why it is thin, insert $\mu_D=-14.6-2\mu_B-4\mu_O$ into the DO condition:

$$-14.6-2\mu_B-3\mu_O\le-3.5\quad\Rightarrow\quad 2\mu_B+3\mu_O\ge-11.1.$$

Together with the B$_2$O$_3$ condition, this confines $2\mu_B+3\mu_O$ to an interval of 0.1 eV, the energy gained when the two binary oxides react.

## The general problem

Let the target contain $n_i>0$ atoms of element $i$, with $N$ elements in all, and have formation energy $H_t$. Competitor $k$ contains $a_{ki}\ge0$ atoms and has energy $H_k$. The pure elements are among the competitors, with $H_k=0$. The allowed set is

$$P=\Big\{\mu:\ n\cdot\mu=H_t,\quad a_k\cdot\mu\le H_k\ \text{for all }k\Big\}.$$

The solids are taken as stoichiometric, with fixed energies at 0 K that include zero-point motion.

**P is bounded.** From the target equation, $n_i\mu_i=H_t-\sum_{j\ne i}n_j\mu_j$. Every $\mu_j\le0$, so the subtracted sum is not positive, and

$$H_t/n_i\le\mu_i\le0.$$

**A non-empty P has a vertex.** A vertex is a point of $P$ where $N-1$ competitor equalities hold whose rows, together with $n$, are linearly independent. Start at any point of $P$. If its active rows and $n$ do not span all $N$ dimensions, some direction $d\neq0$ is orthogonal to all of them. Moving along $d$ keeps those equalities. Since $P$ is bounded, a new inequality must become active; its row has $a_k\cdot d\ne0$ and is therefore independent of the earlier ones. Repeating this ends at a vertex. Finding no vertex therefore proves that $P$ is empty.

**Linear functions have their extremes at vertices.** Start instead at a point where $f\cdot\mu$ is largest. Small steps along both $d$ and $-d$ are allowed, so $f\cdot d$ must vanish, or one of them would increase $f\cdot\mu$. The walk to a vertex then leaves $f\cdot\mu$ unchanged. For a minimum, use $-f$.

The algorithm follows:

1. List the $m$ competitors, elements included.
2. For each of the $\binom{m}{N-1}$ choices of $N-1$ competitors, form the $N\times N$ system of their equalities and the target equation.
3. Discard singular systems. With integer compositions the determinant is an integer, so a nonzero one is at least 1 in magnitude and a threshold of 1/2 separates the cases, provided rounding errors are small.
4. Solve, and keep solutions that satisfy all inequalities.
5. Merge coincident solutions, which occur when more than $N-1$ competitors meet at one point.

If $P$ is non-empty, a competitor that is active at no vertex is redundant. Its $a_k\cdot\mu$ takes its largest value over $P$ at a vertex, where it is below $H_k$, so its boundary never touches $P$.

## When is the region empty?

Let $E_{hull}$ be the lowest energy reached by decomposing the target into competitors:

$$E_{hull}=\min\Big\{\sum_k w_kH_k:\ \sum_kw_ka_k=n,\ w_k\ge0\Big\}.$$

Then $P$ is non-empty exactly when $H_t\le E_{hull}$.

One direction is short. If $\mu$ is in $P$ and $w$ is any decomposition,

$$H_t=n\cdot\mu=\sum_kw_k\,a_k\cdot\mu\le\sum_kw_kH_k .$$

For the other direction, drop the target equation and maximize $n\cdot\mu$ subject to the inequalities alone. Very negative potentials satisfy them all, and $\mu_i\le0$ makes the part of the region with $n\cdot\mu$ above any given value bounded, so a maximizer $\mu^*$ exists. Let $C$ be the cone of all sums $\sum w_ka_k$, $w_k\ge0$, over the competitors active at $\mu^*$.

Suppose $n$ were outside $C$. Let $p$ be the point of $C$ nearest to $n$, and $d=n-p$. Lengthening or shortening $p$ stays in $C$ and cannot reduce the distance, so $d\cdot p=0$. Adding a little $a_k$ to $p$ cannot reduce it either, so $d\cdot a_k\le0$. Hence a small step from $\mu^*$ along $d$ violates nothing, yet changes $n\cdot\mu$ at the rate $d\cdot n=d\cdot d+d\cdot p=|d|^2>0$. This contradicts the maximum. So $n=\sum w_ka_k$ over active competitors, and

$$n\cdot\mu^*=\sum_kw_k\,a_k\cdot\mu^*=\sum_kw_kH_k .$$

No decomposition has lower energy, because $n\cdot\mu^*\le\sum w_kH_k$ holds for each of them. Therefore $n\cdot\mu^*=E_{hull}$. Now lower every potential by the same amount:

$$\mu_i=\mu_i^*-\frac{E_{hull}-H_t}{\sum_jn_j}.$$

This gives $n\cdot\mu=H_t$, and for $H_t\le E_{hull}$ it keeps every inequality. If the margin $E_{hull}-H_t$ is positive, all inequalities become strict, so no competitor is even marginally stable at that point.

The statement was tested on 80 random four-element phase sets, with the target placed between 0.02 and 0.6 eV above or below a hull energy found by linear programming. Enumeration gave 39 empty and 41 non-empty regions, each as the sign of the offset requires.

## A three-cation oxide

Add a second trivalent metal A. The target is ABDO$_4$ at $-13.90$ eV. New competitors are A$_2$O$_3$ at $-9.50$ eV and ABD$_2$O$_5$ at $-17.45$ eV. With the four elements there are nine half-spaces and $\binom93=84$ candidate systems.

The oxide conditions become simple if each cation potential is measured from equilibrium with its own binary oxide. In eV,

$$\alpha=\mu_A+\tfrac32\mu_O+4.75,\quad \beta=\mu_B+\tfrac32\mu_O+5.50,\quad \gamma=\mu_D+\mu_O+3.50 .$$

Their sum contains $\mu_A+\mu_B+\mu_D+4\mu_O=-13.90$, so

$$\alpha+\beta+\gamma=-13.90+13.75=-0.15 .$$

The binary oxides require $\alpha,\beta,\gamma\le0$. For the other two,

$$2\beta+\gamma\le-14.60+14.50=-0.10,\qquad \alpha+\beta+2\gamma\le-17.45+17.25=-0.20 .$$

Eliminate $\gamma=-0.15-\alpha-\beta$. The first becomes $\beta-\alpha\le0.05$. The second becomes $\gamma\le-0.05$, or $\alpha+\beta\ge-0.10$. It is stricter than $\gamma\le0$, so DO is redundant.

Oxygen has dropped out of all these conditions. They cut a quadrilateral from the $(\alpha,\beta)$ plane. The limit $\mu_A\le0$ then reads $\alpha-4.75-\tfrac32\mu_O\le0$, or

$$\mu_O\ge\frac{\alpha-4.75}{1.5}.$$

| $(\alpha,\beta)$ in eV | Coexisting oxides | Lowest $\mu_O$ in eV |
|---|---|---|
| $(0,0)$ | A$_2$O$_3$, B$_2$O$_3$ | $-3.167$ |
| $(0,-0.10)$ | A$_2$O$_3$, ABD$_2$O$_5$ | $-3.167$ |
| $(-0.05,0)$ | B$_2$O$_3$, B$_2$DO$_4$ | $-3.200$ |
| $(-0.075,-0.025)$ | B$_2$DO$_4$, ABD$_2$O$_5$ | $-3.217$ |

Each corner is an edge of a prism that runs from $\mu_O=0$ to the value shown, which gives eight vertices. The general enumeration finds the same eight, listed in the numerical output. Metals B and D are redundant: even at the lowest $\mu_O$, $\mu_B\le-5.50+4.825=-0.675$ eV and $\mu_D\le-0.05-3.50+3.217=-0.333$ eV.

The quadrilateral is the triangle $\alpha,\beta\le0$, $\alpha+\beta\ge-0.10$, less the corner removed by B$_2$DO$_4$:

$$\tfrac12(0.10)^2-\tfrac12(0.05)(0.025)=0.004375\ \text{eV}^2 .$$

Counting grid points that satisfy the original inequalities at $\mu_O=-1.5$ eV gives 0.004378 eV$^2$.

One best decomposition is one third each of A$_2$O$_3$, B$_2$DO$_4$ and ABD$_2$O$_5$:

$$E_{hull}=\frac{-9.50-14.60-17.45}{3}=-13.85\ \text{eV},$$

so the margin is 0.05 eV per formula unit. With these round energies a second decomposition ties with it: $\tfrac14$A$_2$O$_3$ + $\tfrac14$B$_2$O$_3$ + $\tfrac12$ABD$_2$O$_5$ gives $-2.375-2.75-8.725=-13.85$ eV. Had only the binary oxides been listed, it would have appeared to be 0.15 eV, and the slice area would have been $\tfrac12(0.15)^2=0.011$ eV$^2$. A missing competitor can enlarge the region but cannot shrink it.

## Why the region is a prism

Suppose every cation has a fixed valence $z_i$ in all oxides, and oxygen is always O$^{2-}$. Charge balance gives $\sum_iz_ia_{ki}=2a_{kO}$. Change the potentials by $\mu_O\to\mu_O+\delta$ and $\mu_i\to\mu_i-z_i\delta/2$. Then

$$\Delta(a_k\cdot\mu)=a_{kO}\,\delta-\frac{\delta}{2}\sum_iz_ia_{ki}=0 .$$

A reaction among such oxides that conserves the cations therefore also conserves oxygen. It exchanges no O$_2$ with the gas, and the oxygen pressure does not shift its balance. The slice at fixed $\mu_O$ moves but keeps its shape until an element cuts it. At $\mu_O=-3.19$ eV, metal A has reduced the area to 0.0015 eV$^2$.

A phase with another valence can break the rule. For a peroxide DO$_2$ with a model energy of $-3.58$ eV, $\mu_D+2\mu_O\le-3.58$ becomes $\gamma+\mu_O\le-0.08$. At $\mu_O=0$ this is stricter than $\gamma\le-0.05$, and the area falls to 0.0024 eV$^2$. Below $\mu_O=-0.03$ eV the peroxide has no effect.

The lower oxygen limit is a reduction reaction. Subtracting one third of the ABD$_2$O$_5$ and B$_2$DO$_4$ inequalities from the target equation leaves

$$\tfrac23\mu_A+\mu_O\ge-13.90+\frac{17.45+14.60}{3}=-3.217\ \text{eV}.$$

Since $\mu_A\le0$, $\mu_O$ itself cannot be lower. The oxide would otherwise release metal A and oxygen and leave the two mixed oxides.

## From oxygen potential to pressure

For an ideal gas with molecular partition function $q$, $F=-kT\ln(q^{\mathcal N}/\mathcal N!)$, and differentiating with respect to the number of molecules $\mathcal N$ gives $\mu_{O_2}=-kT\ln(q/\mathcal N)$. The factors of $q$ are:

- Translation: along a box edge $L$, $\sum_n e^{-h^2n^2/8mL^2kT}\simeq L/\lambda$ with $\lambda=h/\sqrt{2\pi mkT}$. Three directions give $V/\lambda^3$, and $V/\mathcal N=kT/p$.
- Rotation: for $^{16}$O$_2$ only odd values of the rotational quantum number $J$ (electron spin excluded) occur, so the sum is half of $\int(2J+1)e^{-\theta_rJ(J+1)/T}dJ=T/\theta_r$.
- Vibration, counted from the zero-point level: $1/(1-e^{-\theta_v/T})$.
- Electron spin: 3.

One oxygen atom carries half of $\mu_{O_2}$:

$$\mu_O=-\frac{kT}{2}\ln\left[\frac{kT}{p\lambda^3}\,\frac{3T}{2\theta_r}\,\frac1{1-e^{-\theta_v/T}}\right].$$

With the rough values $\theta_r=2.1$ K and $\theta_v=2300$ K, an anneal at 673 K and $p=160$ Torr of oxygen, about that of air, gives $\mu_O=-0.742$ eV. At $10^{-6}$ Torr it is $-1.290$ eV. The difference is $(kT/2)\ln(1.6\times10^8)=0.548$ eV. At both pressures the slice is complete, and the cation potentials may vary by 0.075 eV for A and 0.10 eV for B and D. At 160 Torr, for instance, $\mu_A$ lies between $-3.712$ and $-3.637$ eV.

The limit $\mu_O=0$ would formally need about $10^{13}$ Torr at this temperature, where the ideal-gas formula has no meaning. The supplied gas therefore sets the real upper limit. The lower limit corresponds to about $10^{-35}$ Torr, or one O$_2$ molecule in several $10^{12}$ m$^3$. At so low a potential the equilibrium gas would be mostly atomic oxygen, at a little under $10^{-32}$ Torr, which is just as far out of reach. A reducing solid or gas mixture might impose such a potential; no vacuum pump could. The conversion also assumes that the oxide really exchanges oxygen with the gas.

## Defect energies over the region

Removing a neutral oxygen atom to the reservoir costs $E(V_O)=E_0+\mu_O$. Replacing A by D returns an A atom and takes a D atom: $E(D_A)=E_0'+\mu_A-\mu_D$. Take the model values $E_0=3.7$ eV and $E_0'=2.0$ eV. Both energies are linear, so the vertices give their full ranges: 0.48 to 3.70 eV for the vacancy and 0.73 to 2.48 eV for the antisite.

At fixed pressure the ranges are much narrower. At 160 Torr the vacancy energy is 2.96 eV and the antisite energy lies between 1.10 and 1.27 eV. At $10^{-6}$ Torr these become 2.41 eV and 1.37 to 1.54 eV. The antisite rises because

$$\mu_A-\mu_D=\alpha-\gamma-1.25-\tfrac12\mu_O .$$

For charged defects the vertex rule holds at a fixed Fermi level. If charge neutrality sets the Fermi level, it depends on $\mu$ in a nonlinear way, and an extreme may lie inside the region.

## How far the numbers can be trusted

The cation ranges rest on a margin of 0.05 eV per formula unit, so small errors matter.

**Formation energies.** Give each compound an independent Gaussian error of 10 meV per atom. For the decomposition into thirds, the errors of the 7-atom target and of one third of the 5-, 7- and 9-atom products combine to

$$0.010\sqrt{7^2+\frac{5^2+7^2+9^2}{9}}=0.081\ \text{eV}.$$

This exceeds the margin. That reaction alone would leave the target stable with a probability of about 73 %, but the tied decomposition, with an error of 0.085 eV, and the higher ones give further ways to fail. In 67 % of random draws the target remained stable; in the rest the region was empty.

**Site disorder.** If one B and one D per formula unit mix randomly over two equivalent sites, $M$ formula units have $\binom{2M}{M}$ arrangements. The logarithm of this number, divided by $M$, tends to $2\ln2$ for large $M$. At 673 K the free energy falls by $2kT\ln2=0.080$ eV. With the competitors held fixed, the slice area grows from 0.0044 to 0.024 eV$^2$. This assumes that every arrangement has the same energy as the target. If the target energy is that of the lowest arrangement and the others lie higher, the gain is smaller. Disorder in the competitors can also offset it.

**Vibrations.** If all 21 modes of the target, taken at 40 meV, have frequencies 1 % higher than in the products, the thermal part of its free energy rises by 0.008 eV; the zero-point part is already contained in the formation energies. The lower oxygen limit shifts by about $-0.025$ eV for rough quanta of 50 meV for oxygen, 20 meV for A in the oxide and 10 meV for A in its metal.

**Amorphous structure.** Suppose the amorphous target lies 0.05 eV per atom above the crystal, an assumed value. This is 0.35 eV per formula unit, seven times the margin, and against crystalline competitors the region is empty. If instead all oxides carry the same excess $\varepsilon$ per atom, shifting every $\mu_i$ by $\varepsilon$ restores all oxide conditions. The margin stays at 0.05 eV, because both best decompositions contain oxides alone and conserve atoms. The slice area is unchanged too. The elements do not shift, so the lower oxygen limit moves by $7\varepsilon-(9+7)\varepsilon/3=5\varepsilon/3$, to $-3.133$ eV.

The model resembles In–Ga–Zn oxide, with A, B and D in the roles of In, Ga and Zn. The binary-oxide energies are of the right rough size, and 673 K in air is a plausible anneal for such films. The energies of the mixed oxides, and hence the margin, are chosen values; for the real material even the sign of so small a margin would have to be established. A film of this oxide may also be amorphous, which breaks the assumption of equilibrium with crystalline competitors. For such a film, the list of competitors must state which phases can form during the anneal, and the polytope is conditional on that list. Of the results here, the oxygen window is the sturdier: its width, 3.2 eV up to the conventional limit and 2.5 eV up to the potential of the 160 Torr anneal, is large beside the shifts of its lower limit, as long as the region exists at all. Besides the vibrational and amorphous shifts above, the energy errors scatter that limit by about 0.05 eV and the site disorder moves it to $-3.29$ eV. Indium is liquid at 673 K, which adds about $+0.01$ eV to the estimate for a solid metal. The list also contains no vapour other than O$_2$. Zinc has a saturation pressure near 0.08 Torr at 673 K, so over the oxide at the lower limit its pressure would be about $3\times10^{-4}$ Torr. In an open system zinc loss would set in first, and keeping its pressure below $10^{-6}$ Torr raises the limit to about $-3.0$ eV.

## Values computed for the example and the checks

```
H(ABDO4) = -13.90 eV per formula unit
H(A2O3) = -9.50 eV per formula unit
H(B2O3) = -11.00 eV per formula unit
H(DO) = -3.50 eV per formula unit
H(B2DO4) = -14.60 eV per formula unit
H(ABD2O5) = -17.45 eV per formula unit
half-spaces 9, candidate sets 84, vertices 8
vertices: mu_A, mu_B, mu_D, mu_O (eV); coexisting phases
 -4.8250  -5.5250  -3.5500   0.0000   O2 + B2DO4 + ABD2O5
 -4.8000  -5.5000  -3.6000   0.0000   O2 + B2O3 + B2DO4
 -4.7500  -5.5000  -3.6500   0.0000   O2 + A2O3 + B2O3
 -4.7500  -5.6000  -3.5500   0.0000   O2 + A2O3 + ABD2O5
  0.0000  -0.7500  -0.4833  -3.1667   A + A2O3 + B2O3
  0.0000  -0.8500  -0.3833  -3.1667   A + A2O3 + ABD2O5
  0.0000  -0.7000  -0.4000  -3.2000   A + B2O3 + B2DO4
  0.0000  -0.7000  -0.3333  -3.2167   A + B2DO4 + ABD2O5
redundant phases: B, D, DO
E_hull = -13.8500 eV, margin = 0.0500 eV per formula unit
best decomposition: 0.3333 A2O3 + 0.3333 B2DO4 + 0.3333 ABD2O5
random phase sets: 41 non-empty, 39 empty, all agree
mu_O window: -3.2167 to 0.0000 eV
slice area in (mu_A, mu_B): 0.004375 eV^2; by grid 0.004378 eV^2
slice area at mu_O = -3.19 eV: 0.001488 eV^2
with DO2 at -3.58 eV, area at mu_O = 0: 0.002350 eV^2
T = 673 K, kT = 0.05799 eV
O2 inputs: theta_rot 2.1 K, theta_vib 2300 K (rough)
p(O2) = 160 Torr: mu_O = -0.7417 eV, E(V_O) = 2.958 eV
  mu_A: -3.7124 to -3.6374 eV
  mu_B: -4.4874 to -4.3874 eV
  mu_D: -2.9083 to -2.8083 eV
  E(D_A): 1.0959 to 1.2709 eV
p(O2) = 1e-06 Torr: mu_O = -1.2895 eV, E(V_O) = 2.410 eV
  mu_A: -2.8907 to -2.8157 eV
  mu_B: -3.6657 to -3.5657 eV
  mu_D: -2.3605 to -2.2605 eV
  E(D_A): 1.3698 to 1.5448 eV
log10(p/Torr) at mu_O limits: -34.9 and 13.3
defect energies at mu = 0: V_O 3.7 eV, D_A 2.0 eV
E(V_O) over polytope: 0.4833 to 3.7000 eV
E(D_A) over polytope: 0.7250 to 2.4833 eV
energy error 10 meV/atom: reaction error 0.081 eV, stable in 67 %
B/D disorder: 0.0804 eV per formula unit, area becomes 0.02404 eV^2
1 % stiffer phonons (40 meV): 0.0084 eV per formula unit
solid vibrations shift lower mu_O limit by -0.025 eV (rough)
amorphous excess 0.05 eV/atom = 0.35 eV per formula unit
  target alone: polytope empty
  all oxides: margin 0.0500 eV, lower mu_O -3.1333 eV
```
